# Coupling Multiplier for a Victim Line Timed at Half Supply: a numerical check

```python
"""
Result under test: a victim line rises from 0 to half the supply V while its
aggressors complete the opposite swing V -> 0. The grounded capacitance that
takes the same charge as the coupling capacitance Cc is k*Cc with k = 3;
when both lines make full swings, k = 2.
Symbols: Cg victim capacitance to fixed conductors, Cc total coupling
capacitance, r = Cc/(Cg+Cc), V supply, I drive current, k multiplier.
Circuit units: V, fF, ps, fC, mA, kOhm (mutually consistent).
Material and device parameters are rough typical values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson, solve_ivp
from scipy.sparse import diags, identity, kron, lil_matrix
from scipy.sparse.linalg import splu

SUPPLY = 0.8            # V
CURRENT = 0.1           # mA
RAMP = 60.0             # ps
WIDTH, SPACE, HEIGHT, GAP = 50.0, 50.0, 100.0, 100.0   # nm
KAPPA = 2.7
LENGTH = 50.0           # micrometre
RESISTIVITY = 4e-8      # ohm m, rough value for narrow copper lines
EPS = constants.epsilon_0 * 1e12 * KAPPA               # aF per micrometre


# ---------- capacitances from the Laplace equation ----------
def field_solver(step):
    """Return a function (victim V, aggressor V) -> line charges, aC/um."""
    nx = round(2 * (WIDTH + SPACE) / step)
    ny = round((HEIGHT + 2 * GAP) / step) + 1
    ring = lil_matrix((nx, nx))
    for i in range(nx):
        ring[i, i] = 2
        ring[i, (i + 1) % nx] = -1
        ring[i, (i - 1) % nx] = -1
    column = diags([-np.ones(ny - 1), 2 * np.ones(ny), -np.ones(ny - 1)],
                   [-1, 0, 1])
    lap = (kron(identity(ny), ring.tocsr())
           + kron(column, identity(nx))).tocsr()
    x = np.arange(nx) * step
    y = np.arange(ny) * step
    xx, yy = np.meshgrid(x, y)
    level = (yy >= GAP) & (yy <= GAP + HEIGHT)
    left = SPACE / 2
    victim = (level & (xx >= left) & (xx <= left + WIDTH)).ravel()
    shift = left + WIDTH + SPACE
    aggressor = (level & (xx >= shift) & (xx <= shift + WIDTH)).ravel()
    plane = ((yy == y[0]) | (yy == y[-1])).ravel()
    free = np.flatnonzero(~(victim | aggressor | plane))
    factor = splu(lap[free][:, free].tocsc())

    def charges(v_victim, v_aggressor):
        phi = v_victim * victim + v_aggressor * aggressor
        phi[free] = factor.solve(-(lap @ phi)[free])
        flux = EPS * (lap @ phi)
        return flux[victim].sum(), flux[aggressor].sum()
    return charges


coarse = field_solver(2.5)
fine = field_solver(1.25)
q_victim, q_aggressor = fine(1.0, 0.0)
cc_line = -q_aggressor
cg_line = q_victim + q_aggressor
cc_coarse = -coarse(1.0, 0.0)[1]
grid_change = abs(cc_coarse / cc_line - 1)
plate_coupling = 2 * EPS * HEIGHT / SPACE
assert grid_change < 0.03
assert cc_line > plate_coupling
CG = cg_line * LENGTH / 1000
CC = cc_line * LENGTH / 1000
RATIO = CC / (CG + CC)

# Gauss-law charge change between end states: tests the charge bookkeeping
# only, since superposition fixes k whatever the capacitances are
start_charge = fine(0.0, SUPPLY)[0]
half_charge = fine(SUPPLY / 2, 0.0)[0]
full_charge = fine(SUPPLY, 0.0)[0]
k_field_half = ((half_charge - start_charge) / (SUPPLY / 2)
                - cg_line) / cc_line
k_field_full = ((full_charge - start_charge) / SUPPLY - cg_line) / cc_line
assert abs(k_field_half - 3) < 1e-6
assert abs(k_field_full - 2) < 1e-6


# ---------- circuit integration ----------
def simulate(driver, cg, cc, ramp_start, ramp_time, t_end, theta=0.5):
    """Aggressor falls V -> 0 linearly; return pieces and last crossing."""
    def threshold(t, y):
        return y[0] - theta * SUPPLY
    threshold.direction = 1
    edges = [0.0, ramp_start, ramp_start + ramp_time, t_end]
    slopes = [0.0, -SUPPLY / ramp_time, 0.0]
    v, pieces, crossings = 0.0, [], []
    for a, b, slope in zip(edges[:-1], edges[1:], slopes):
        if b <= a:
            continue
        sol = solve_ivp(
            lambda t, y: [(driver(y[0]) + cc * slope) / (cg + cc)],
            (a, b), [v], events=threshold, dense_output=True,
            rtol=1e-10, atol=1e-12)
        assert sol.success
        pieces.append(sol)
        crossings += list(sol.t_events[0])
        v = sol.y[0, -1]
    return pieces, crossings[-1]


def driver_charge(pieces, driver, t_from, t_to):
    total = 0.0
    for sol in pieces:
        lo, hi = max(t_from, sol.t[0]), min(t_to, sol.t[-1])
        if hi > lo:
            t = np.linspace(lo, hi, 4001)
            total += simpson(driver(sol.sol(t)[0]), x=t)
    return total


def multiplier(charge, excursion):
    return (charge / excursion - CG) / CC


def constant_driver(v):
    return CURRENT + 0.0 * v


def saturating_driver(v):
    return CURRENT * np.tanh((SUPPLY - v) / 0.15)


half = SUPPLY / 2
pieces, t_half = simulate(constant_driver, CG, CC, 0.0, RAMP, 200.0)
v_ramp_end = pieces[0].y[0, -1]
v_min = min(p.y[0].min() for p in pieces)
q_half = driver_charge(pieces, constant_driver, 0.0, t_half)
k_half = multiplier(q_half, half)
delay = {k: (CG + k * CC) * half / CURRENT for k in (1, 2, 3)}
assert t_half > RAMP and v_min > -1e-9
assert abs(k_half - 3) < 1e-5
assert abs(t_half - delay[3]) < 1e-5 * t_half

# Saturating driver: half windows and full swing from one waveform
pieces, t_sat = simulate(saturating_driver, CG, CC, 0.0, RAMP, 600.0)
q_first = driver_charge(pieces, saturating_driver, 0.0, t_sat)
q_second = driver_charge(pieces, saturating_driver, t_sat, 600.0)
k_first = multiplier(q_first, half)
k_second = multiplier(q_second, half)
k_full = multiplier(q_first + q_second, SUPPLY)
assert t_sat > RAMP
assert abs(k_first - 3) < 1e-4
assert abs(k_second - 1) < 1e-4
assert abs(k_full - 2) < 1e-4
time_per_cap = quad(lambda v: 1 / saturating_driver(v), 0, half)[0]
k_delay_sat = (t_sat / time_per_cap - CG) / CC

# Fast aggressor: strong undershoot, same charge
FAST = 5.0
pieces, t_fast = simulate(saturating_driver, CG, CC, 0.0, FAST, 300.0)
k_fast = multiplier(driver_charge(pieces, saturating_driver, 0, t_fast), half)
undershoot = min(p.y[0].min() for p in pieces)
assert undershoot < 0 and abs(k_fast - 3) < 1e-4

# Slow aggressor: only part of its swing lies inside the window
SLOW = 120.0
pieces, t_slow = simulate(constant_driver, CG, CC, 0.0, SLOW, 400.0)
fraction = t_slow / SLOW
k_slow = multiplier(driver_charge(pieces, constant_driver, 0, t_slow), half)
assert 0 < fraction < 1 and abs(k_slow - (1 + 2 * fraction)) < 1e-5

# Another switching threshold
THETA = 0.45
pieces, t_theta = simulate(constant_driver, CG, CC, 0.0, RAMP, 200.0, THETA)
k_theta = multiplier(driver_charge(pieces, constant_driver, 0, t_theta),
                     THETA * SUPPLY)
assert t_theta > RAMP and abs(k_theta - (1 + 1 / THETA)) < 1e-5


# ---------- resistive driver: delay-matched multiplier ----------
def resistive_k(r, s):
    """Abrupt aggressor step at time s, in units of the time constant."""
    return 1 + np.log(1 + r * np.exp(s)) / (r * np.log(2))


worst_resistive = 0.0
for r in (0.2, 0.5, 0.8):
    for s in (0.0, 0.3, 0.693):
        # total capacitance 1 fF and resistance 1 kOhm: time constant 1 ps
        _, t_cross = simulate(lambda v: SUPPLY - v, 1 - r, r, s, 1e-5, 8.0)
        k_sim = (t_cross / np.log(2) - (1 - r)) / r
        worst_resistive = max(worst_resistive, abs(k_sim - resistive_k(r, s)))
assert worst_resistive < 5e-4
k_res_early = resistive_k(RATIO, 0.0)
k_res_late = resistive_k(RATIO, np.log(2))
k_weak_late = resistive_k(0.2, np.log(2))
k_equal_late = resistive_k(0.5, np.log(2))
assert k_weak_late > 3 > k_res_early


# ---------- distributed wire resistance ----------
def ladder(resistance, n=40, dt=0.05):
    """Far-end crossing time and the lumped-model k that gives this delay."""
    g = n / resistance
    chain = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    chain[0, 0] = chain[-1, -1] = 1
    conduct = np.kron(np.eye(2), g * chain)
    conduct[n, n] += 2 * g
    pair = np.array([[CG + CC, -CC], [-CC, CG + CC]]) / n
    cap = np.kron(pair, np.eye(n))
    left = cap / dt + conduct / 2
    advance = np.linalg.solve(left, cap / dt - conduct / 2)
    unit = np.eye(2 * n)
    from_current = np.linalg.solve(left, CURRENT * unit[0])
    from_source = np.linalg.solve(left, 2 * g * unit[n])
    state = np.concatenate([np.zeros(n), SUPPLY * np.ones(n)])
    for j in range(6000):
        source = SUPPLY * max(0.0, 1 - (j + 0.5) * dt / RAMP)
        new = advance @ state + from_current + source * from_source
        if new[n - 1] >= half:
            part = (half - state[n - 1]) / (new[n - 1] - state[n - 1])
            t = (j + part) * dt
            return t, multiplier(CURRENT * t, half)
        state = new
    raise RuntimeError("victim did not cross")


wire_r = RESISTIVITY * LENGTH * 1e-6 / (WIDTH * HEIGHT * 1e-18) / 1000
_, k_ladder_small = ladder(wire_r / 100)
t_ladder, k_ladder = ladder(wire_r)
assert abs(k_ladder_small - 3) < 5e-3
assert abs(k_ladder - 3) < 0.15

# ---------- other neglected effects ----------
flight = np.sqrt(KAPPA) * LENGTH * 1e-6 / constants.c * 1e12
field = SUPPLY / (SPACE * 1e-7) / 1e6
BREAKDOWN = 5.0         # MV/cm, rough
LEAK = 1e-9             # A/cm2, rough low-field leakage
area = 2 * HEIGHT * 1e-7 * LENGTH * 1e-4
leak_ratio = LEAK * area * t_half * 1e-12 / (q_half * 1e-15)
RECEIVER = 1.0          # fF, rough
receiver_delay = RECEIVER * half / CURRENT
assert flight < 0.05 * t_half and leak_ratio < 1e-6 and field < BREAKDOWN

print(f"Line width, spacing: {WIDTH:.0f}, {SPACE:.0f} nm")
print(f"Line height, gap to each plane: {HEIGHT:.0f}, {GAP:.0f} nm")
print(f"Relative permittivity: {KAPPA}; length: {LENGTH:.0f} um")
print(f"Supply: {SUPPLY} V; drive current: {CURRENT} mA")
print(f"Aggressor ramp time: {RAMP:.0f} ps")
print(f"Coupling, both sides, field solution: {cc_line:.1f} aF/um")
print(f"Coupling, both sides, plate estimate: {plate_coupling:.1f} aF/um")
print(f"Ground capacitance, field solution: {cg_line:.1f} aF/um")
print(f"Coupling change, grid 2.5 to 1.25 nm: {100*grid_change:.2f} %")
print(f"Cc: {CC:.3f} fF; Cg: {CG:.3f} fF; r = Cc/(Cg+Cc): {RATIO:.3f}")
print(f"k from field charges, half window: {k_field_half:.6f}")
print(f"k from field charges, full swing: {k_field_full:.6f}")
print(f"Coupling charge, half window: {1.5*CC*SUPPLY:.3f} fC")
print(f"Ground-capacitance charge, half window: {CG*half:.3f} fC")
print(f"Driver charge to half supply, integrated: {q_half:.3f} fC")
print(f"k from circuit, constant current: {k_half:.5f}")
print(f"Victim voltage at end of ramp: {v_ramp_end:.3f} V")
print(f"Simulated half-supply crossing: {t_half:.2f} ps")
for k in (1, 2, 3):
    print(f"Delay predicted with multiplier {k}: {delay[k]:.2f} ps")
print(f"Delay missed by using 2 for 3: {100*(1-delay[2]/delay[3]):.1f} %")
print("Saturating driver: I*tanh((V-v)/(0.15 V))")
print(f"  k first half, second half: {k_first:.4f}, {k_second:.4f}")
print(f"  k full swing: {k_full:.4f}")
print(f"  crossing: {t_sat:.2f} ps; delay-matched k: {k_delay_sat:.3f}")
print(f"Fast ramp {FAST:.0f} ps, saturating driver: k = {k_fast:.4f}")
print(f"  lowest victim voltage: {undershoot:.3f} V")
print(f"Slow ramp {SLOW:.0f} ps: crossing {t_slow:.2f} ps")
print(f"  swing fraction in window: {fraction:.3f}; k = {k_slow:.3f}")
print(f"k if 95 % of the swing is in the window: {1+2*0.95:.2f}")
print(f"Threshold {THETA} V_supply: k = {k_theta:.3f}")
print(f"Resistive driver, delay-matched k, example r:")
print(f"  early step {k_res_early:.3f}; latest step {k_res_late:.3f}")
print(f"  latest step, r=0.2: {k_weak_late:.3f}; r=0.5: {k_equal_late:.3f}")
print(f"  largest formula-simulation difference: {worst_resistive:.1e}")
print(f"Wire resistivity (rough): {RESISTIVITY*1e8:.1f} microohm cm")
print(f"Wire resistance: {1000*wire_r:.0f} ohm")
print(f"  far-end crossing: {t_ladder:.2f} ps; lumped-model k: {k_ladder:.3f}")
print(f"  lumped-model k at 1/100 of the resistance: {k_ladder_small:.4f}")
print(f"Time of flight along line: {flight:.3f} ps")
print(f"Receiver load (rough) {RECEIVER:.0f} fF adds {receiver_delay:.1f} ps")
print(f"Mean field between lines at full supply: {field:.2f} MV/cm")
print(f"Rough breakdown field: {BREAKDOWN:.0f} MV/cm")
print(f"Rough leakage density: {LEAK:.0e} A/cm2")
print(f"Leakage charge / driver charge: {leak_ratio:.1e}")
print("every check passed")
```

Output:

```
Line width, spacing: 50, 50 nm
Line height, gap to each plane: 100, 100 nm
Relative permittivity: 2.7; length: 50 um
Supply: 0.8 V; drive current: 0.1 mA
Aggressor ramp time: 60 ps
Coupling, both sides, field solution: 123.2 aF/um
Coupling, both sides, plate estimate: 95.6 aF/um
Ground capacitance, field solution: 45.9 aF/um
Coupling change, grid 2.5 to 1.25 nm: 0.24 %
Cc: 6.160 fF; Cg: 2.296 fF; r = Cc/(Cg+Cc): 0.728
k from field charges, half window: 3.000000
k from field charges, full swing: 2.000000
Coupling charge, half window: 7.392 fC
Ground-capacitance charge, half window: 0.918 fC
Driver charge to half supply, integrated: 8.311 fC
k from circuit, constant current: 3.00000
Victim voltage at end of ramp: 0.127 V
Simulated half-supply crossing: 83.11 ps
Delay predicted with multiplier 1: 33.83 ps
Delay predicted with multiplier 2: 58.47 ps
Delay predicted with multiplier 3: 83.11 ps
Delay missed by using 2 for 3: 29.6 %
Saturating driver: I*tanh((V-v)/(0.15 V))
  k first half, second half: 3.0000, 1.0000
  k full swing: 2.0000
  crossing: 83.18 ps; delay-matched k: 2.997
Fast ramp 5 ps, saturating driver: k = 3.0000
  lowest victim voltage: -0.524 V
Slow ramp 120 ps: crossing 57.40 ps
  swing fraction in window: 0.478; k = 1.957
k if 95 % of the swing is in the window: 2.90
Threshold 0.45 V_supply: k = 3.222
Resistive driver, delay-matched k, example r:
  early step 2.084; latest step 2.780
  latest step, r=0.2: 3.427; r=0.5: 3.000
  largest formula-simulation difference: 1.0e-05
Wire resistivity (rough): 4.0 microohm cm
Wire resistance: 400 ohm
  far-end crossing: 83.07 ps; lumped-model k: 2.999
  lumped-model k at 1/100 of the resistance: 3.0000
Time of flight along line: 0.274 ps
Receiver load (rough) 1 fF adds 4.0 ps
Mean field between lines at full supply: 0.16 MV/cm
Rough breakdown field: 5 MV/cm
Rough leakage density: 1e-09 A/cm2
Leakage charge / driver charge: 1.0e-12
every check passed
```
